Tilted master equation for a single-level dot: limits and scaling

STATEMENT

A dot has two charge states, empty and occupied. Electrons enter from the left at rate Γ_L and leave to the right at rate Γ_R. Both rates are positive and constant, and reverse events are absent. N is the number of electrons that leave to the right in time t. Define

Γ = Γ_L + Γ_R, a = (Γ_L − Γ_R)/Γ, b = 1 − a² = 4Γ_LΓ_R/Γ²,
z = e^(iχ), Z = ⟨z^N⟩, ln Z = Σ C_n (iχ)ⁿ/n!.

For Γt → ∞ and χ near 0, with the root that equals 1 at χ = 0,

ln Z/t → λ(z) = −(Γ/2)[1 − √(1 + b(z − 1))],
C₁ = Γ_LΓ_R t/Γ, C₂/C₁ = (1 + a²)/2, C₃/C₁ = (1 + 3a⁴)/4.

DIMENSIONAL ANALYSIS

Time is the one dimension among Γ_L, Γ_R and t, so for a stationary start ln Z depends on Γt, a and z. At long times λ/Γ depends on a and z. Temperature adds x = Δ/(k_B T), where Δ is the energy released by a forward event, taken equal at both junctions.

LIMITS AND CROSSOVERS

1. Asymmetry. Let Γ_< be the smaller rate and ε its ratio to the larger.
Near a = 0: C₂/C₁ = 1/2 + a²/2 and C₃/C₁ = 1/4 + 3a⁴/4.
For ε → 0: λ ≈ Γ_<(z − 1)(1 − εz), C₂/C₁ ≈ 1 − 2ε, C₃/C₁ ≈ 1 − 6ε. The leading term is a Poisson process of rate Γ_<.
C₂/C₁ is midway between its limits at a² = 1/2, or ε = 0.172; C₃/C₁ is midway at a⁴ = 1/2, or ε = 0.0864.

2. Counting variable, continued to real z > 0.
Near z = 1, with s = ln z: λt ≈ C₁s + C₂s²/2.
For z → 0 and a ≠ 0: λ ≈ −Γ_< + Γ_LΓ_R z/|Γ_L − Γ_R|.
For z → ∞: λ ≈ √(Γ_LΓ_R z) − Γ/2 + Γa²/(4√(bz)).
The last two regimes cross over at z* = a²/b.

3. Observation time. Let τ = Γt and start from the stationary state. C₁ keeps its form at every t, and
C₂/C₁ = 1 − (b/2)[1 − (1 − e^(−τ))/τ].
For τ → 0 this is 1 − bτ/4; for τ → ∞ it is (1 + a²)/2 + b/(2τ). The short-time line meets the long-time plateau at τ = 2.

4. Temperature. Let each reverse rate be r = e^(−x) times the forward rate of its junction, as detailed balance requires for nondegenerate charge states. Γ, a and b still refer to forward rates. At long times
C₁ = (1 − r)Γ_LΓ_R t/Γ, C₂/C₁ = coth x − (b/2) tanh(x/2).
At fixed a, large x gives (1 + a²)/2 + b e^(−x), and small x gives 1/x + x(1/3 − b/4). The leading terms meet at x* = 2/(1 + a²).

NUMBERS

Consider a model aluminium single-electron transistor at 0.05 K, assumed normal-conducting and restricted to two nondegenerate charge states. Assumed parameters are Γ_L = 4 × 10⁸ s⁻¹, Γ_R = 10⁸ s⁻¹ and Δ = 0.05 meV. The counting window is 10⁻⁶ s.

Here a = 0.600, ε = 0.250 and z* = 0.562. The unidirectional long-time formulas give C₁ = 80.0, C₂/C₁ = 0.680 and C₃/C₁ = 0.347. The mean current is 1.28 × 10⁻¹¹ A, and the standard deviation of N is 7.38.

The time crossover lies at t = 2/Γ = 4.00 × 10⁻⁹ s, below the window. The thermal crossover at fixed Δ and a lies at T* = Δ(1 + a²)/(2k_B) = 0.395 K, above the operating temperature. With x = 11.6, the leading thermal correction to C₂/C₁ is 5.84 × 10⁻⁶; the leading finite-time correction, 6.40 × 10⁻⁴, is larger.

PROOFS

Eigenvalue. Weight the probabilities of the empty and occupied states by z^N and sum over N. The resulting vector evolves with the matrix

M = [−Γ_L, zΓ_R; Γ_L, −Γ_R],

whose eigenvalues obey

λ² + Γλ = Γ_LΓ_R(z − 1).

At z = 1 they are 0 and −Γ. The branch through 0 therefore dominates near z = 1 at long times, which proves λ(z). For z > 0 the radicand a² + bz is positive, so this branch remains the upper one.

Cumulants. Insert z = e^s and λ = c₁s + c₂s²/2 + c₃s³/6 + …, where c_n = C_n/t. Successive orders give

Γc₁ = Γ_LΓ_R, Γc₂ + 2c₁² = Γ_LΓ_R, Γc₃ + 6c₁c₂ = Γ_LΓ_R.

Since c₁/Γ = b/4, it follows that c₂/c₁ = 1 − b/2 and c₃/c₁ = 1 − (3b/2)(1 − b/2). Setting b = 1 − a² gives the stated ratios.

Asymmetry. In units of the larger rate, μ² + (1 + ε)μ = ε(z − 1). Iteration gives μ = ε(z − 1) − ε²z(z − 1) + O(ε³). Its derivatives in s at s = 0 give the cumulant corrections.

Counting variable. Write λ = (Γ/2)[√(a² + bz) − 1]. Expand the root for bz ≪ a² or bz ≫ a², using Γ(1 − |a|)/2 = Γ_<. Equality of the two terms defines z*.

Time. An exit leaves the dot empty; after a delay u the exit rate is c₁(1 − e^(−Γu)). Hence

⟨N(N − 1)⟩ = 2c₁² ∫₀ᵗ (t − u)(1 − e^(−Γu)) du.

Using C₂ = ⟨N(N − 1)⟩ + C₁ − C₁² and evaluating the integral gives the formula in item 3.

Temperature. Reverse events change the matrix to

[−Γ_L − rΓ_R, zΓ_R + rΓ_L; Γ_L + rΓ_R/z, −Γ_R − rΓ_L],

and its eigenvalue equation is

λ² + (1 + r)Γλ = Γ_LΓ_R[(z − 1) + r²(1/z − 1)].

The first two orders in s are

(1 + r)Γc₁ = Γ_LΓ_R(1 − r²),
(1 + r)Γc₂ + 2c₁² = Γ_LΓ_R(1 + r²).

Thus c₂/c₁ = (1 + r²)/(1 − r²) − (b/2)(1 − r)/(1 + r). Substituting r = e^(−x) gives the hyperbolic form, and expansion in r or x gives its two limits.